# Residual topography of a second coating over etched lines

A coating that is flat when it stops flowing acquires a step when it subsequently shrinks, because the film is thicker in the trenches than above the lines and therefore sinks further there. For lines of height $H$ and a fractional thickness loss $s$ after flow has stopped, the step is

$$
\Delta = sH .
$$

The derivation follows the film from its last liquid state to its dried state.

## Premises and conventions

Heights $z$ are measured upward from the flat trench floor, $z=0$. The first pass has left parallel lines of height $H$, repeated with period $p$. A fraction $f$ of each period is covered by line, with $0<f<1$. The height of the solid surface beneath the coating is $b(x)$, so $b=H$ on a line and $b=0$ in a trench.

The premises are:

1. **Rigid lines.** The lines and the substrate keep their shape during coating and drying.
2. **Complete filling and leveling.** At the moment flow stops, called solidification here, the coating fills the trenches without voids, and its top surface is flat at height $h$.
3. **Coverage.** The flat surface lies above the line tops, $h>H$.
4. **Vertical shrinkage without flow.** After solidification no material moves sideways. Each vertical column of film stays on its base and changes its thickness independently of its neighbors.
5. **Uniform composition.** The film has one composition throughout at solidification, and one composition throughout when dry.

Thickness means the vertical distance from the solid surface $b(x)$ to the top of the film. The step $\Delta$ is the height of the dried surface above a line minus its height above a trench. A positive $\Delta$ means that the surface is higher above the line.

## Step 1: the level at solidification

Let $v$ be the volume of film per unit substrate area at solidification. Over one period, the film has thickness $h-H$ on the length $fp$ and thickness $h$ on the length $(1-f)p$. Adding the two parts and dividing by $p$ gives

$$
v=\frac{1}{p}\left[\int_0^{fp}(h-H)\,dx+\int_{fp}^{p}h\,dx\right]=h-fH .
$$

The level is therefore

$$
h=v+fH .
$$

The lines displace the volume $fH$ per unit area and raise the flat surface by that amount. The coverage premise $h>H$ becomes $v>(1-f)H$: the film volume must exceed the volume of the trenches.

## Step 2: the thickness loss of a column

Some constituents of the film leave after solidification, and the remaining material may also become denser. A mass balance covers both effects.

Let $c_g$ be the mass, per unit film volume at solidification, of the material that will remain in the dried film. Let $c_d$ be the mass density of the dried film. A column of thickness $t_g$ at solidification has dried thickness $t_d$. Since no material moves sideways, the retained mass per unit area is the same before and after:

$$
c_g t_g=c_d t_d .
$$

Hence

$$
t_d=(1-s)\,t_g,\qquad s=1-\frac{c_g}{c_d}.
$$

By premise 5, $c_g$ and $c_d$ have the same values in every column. The fraction $s$ is thus the same above lines and in trenches, although the lost thickness $s\,t_g$ is not. Shrinkage means $0<s<1$.

## Step 3: the dried surface

Uniform composition also means that each thin layer of height $d\zeta$ shrinks to $(1-s)\,d\zeta$. The dried surface height is the height of the base plus the sum of the shrunken layers above it:

$$
z_d(x)=b(x)+\int_{b(x)}^{h}(1-s)\,d\zeta .
$$

The integrand is constant, so

$$
z_d(x)=b(x)+(1-s)\,[h-b(x)]=(1-s)h+s\,b(x).
$$

The first term is the same at every position. The second is the underlying profile with its height multiplied by $s$.

Setting $b=H$ and $b=0$ gives the two surface heights:

$$
z_L=(1-s)h+sH,\qquad z_T=(1-s)h .
$$

Their difference is the residual step:

$$
\boxed{\Delta=z_L-z_T=sH}
$$

## Step 4: why the coating thickness cancels

The surface above a line sinks by $s(h-H)$, and the surface above a trench sinks by $sh$. The trench surface sinks further by

$$
sh-s(h-H)=sH .
$$

Raising the level $h$ by an amount $a$ adds the same loss $sa$ to both columns. This added loss lowers both surfaces equally and leaves their difference unchanged. In terms of a derivative,

$$
\frac{\partial\Delta}{\partial h}=(1-s)-(1-s)=0 .
$$

Under the stated premises, a thicker second coating does not reduce the step. Since $h=v+fH$, the step is also independent of the line fraction $f$.

The dried film volume per unit area provides a check. Averaging the dried thickness over a period gives

$$
f(1-s)(h-H)+(1-f)(1-s)h=(1-s)(h-fH)=(1-s)v .
$$

The film has lost the fraction $s$ of its volume at solidification, as the mass balance requires.

## Step 5: which shrinkage to insert

The coating may also lose volume while it is still liquid. Let $v_0$ be an earlier liquid volume per unit area, and let a fraction $s_0$ of it be lost before solidification, with $0<s_0<1$. Then

$$
v=(1-s_0)v_0 .
$$

By premise 2 the surface is flat at solidification, whatever volume was lost before. The early loss changes $h$ through $v$, and Step 4 shows that $h$ does not affect $\Delta$.

The total fractional loss from $v_0$ to the dried film is

$$
S=1-(1-s_0)(1-s)=s+s_0(1-s).
$$

Since $S>s$, inserting the total loss into the step formula would overestimate the step by $s_0(1-s)H$. The correct input is the loss after solidification, referred to the thickness at solidification.

If that later loss occurs in two stages, with fractions $s_1$ and $s_2$ each referred to the thickness at the start of its stage, the retained fractions multiply:

$$
1-s=(1-s_1)(1-s_2),\qquad s=s_1+s_2-s_1s_2 .
$$

The two percentages are therefore not simply added. This combination requires that no flow occurs during or between the stages.

## Step 6: sloped sidewalls

The expression for $z_d(x)$ holds at every position, so it also describes lines with sloped sidewalls. Where $b(x)$ is differentiable,

$$
\frac{dz_d}{dx}=s\,\frac{db}{dx}.
$$

A sidewall that rises linearly by $H$ over a width $w$ has slope $H/w$. The dried surface above it rises by $sH$ over the same width, with slope $sH/w$. For a vertical sidewall, the independent-column premise places the whole step directly above the line edge.

The volume relation in Step 1 was written for vertical sidewalls. For another profile, $fH$ is replaced by the mean of $b(x)$ over one period. The step between a flat line top and a flat trench floor remains $sH$.

## Consequences for the second pass

**Focus.** If a resist of uniform thickness is placed on the dried coating, its surface repeats the step $sH$. Relative to a flat focal plane parallel to the substrate, the resist surfaces above lines and trenches therefore differ in focus position by $sH$. If a budget allows a step no larger than $\Delta_{\max}$, the requirement is

$$
s\le\frac{\Delta_{\max}}{H}.
$$

**Etch depth.** The dried film thicknesses above a line and in a trench are

$$
t_L=(1-s)(h-H),\qquad t_T=(1-s)h,
$$

and they differ by

$$
t_T-t_L=(1-s)H .
$$

The surface step and this thickness difference add up to $H$. For a given line height $H$, a smaller surface step thus comes with a larger difference in film thickness. For a vertical etch with the same constant rate $r$ in both regions, the trench floor opens later than the line top by $(1-s)H/r$.

**Etch-back.** Suppose the same etch is stopped when the line tops are first exposed. It has removed the thickness $t_L$ everywhere, so film of thickness $(1-s)H$ remains in the trenches. Its surface lies $H-(1-s)H=sH$ below the line tops. Uniform removal transfers the residual step into a recess of equal depth.

## Numerical illustration: spin-on carbon over titanium nitride lines

Take titanium nitride lines of height $H=$ 40 nm and a spin-on carbon coating with a final shrinkage of $s=$ 20%, counted from solidification. The line fraction is assumed to be $f=$ 0.5. Two coatings are compared, with assumed film volumes per unit area at solidification of 130 nm (coating A) and 230 nm (coating B). A volume per unit area has the unit of length.

For coating A, the level is $h=v+fH=$ 150.0 nm. The dried surface lies at $(1-s)h=$ 120.0 nm above a trench and at $(1-s)h+sH=$ 128.0 nm above a line. The same formulas give the values for coating B.

| Quantity | Coating A (nm) | Coating B (nm) |
|---|---:|---:|
| Level at solidification, $h$ | 150.0 | 250.0 |
| Dried surface above trench, $z_T$ | 120.0 | 200.0 |
| Dried surface above line, $z_L$ | 128.0 | 208.0 |
| Dried film thickness above line, $t_L$ | 88.0 | 168.0 |
| Residual step, $\Delta$ | 8.0 | 8.0 |

Both levels lie above the line tops, so the coverage premise is met. The thicker coating raises both dried surfaces by the same amount, and the step remains $sH=$ 8.0 nm.